\section*{Electron density from a deep donor in aluminium nitride}

\section*{Problem}

A neutral, uniform layer of n-type AlN contains $N_D=1\times10^{18}\ \mathrm{cm^{-3}}$ donors and no acceptors. Each donor binds at most one electron. Its ionization energy is $E_D=0.25\ \mathrm{eV}$, and the bound state has degeneracy $g=2$, from spin. The conduction band is parabolic, with density-of-states mass $m=0.3\,m_e$. The layer is in thermal equilibrium.

\begin{enumerate}
\item Derive the electron density $n$ in closed form for a nondegenerate band, and discuss its limits.
\item Evaluate $n$, the ionized fraction and the Fermi level at 300 K. Verify that the nondegenerate approximation is adequate.
\item Find the local activation energy of $n$, and the density at 500 and 700 K.
\item How does the 300 K result change if acceptors are present?
\item How does it change if the donor prefers to hold two electrons, with a total binding energy $2E_D$?
\item Estimate the effect of screening, and of the other simplifications, on the 300 K density.
\end{enumerate}

\section*{Solution}

\subsection*{1. The closed form}

Energies are measured from the conduction-band edge, so that the Fermi level $\mu$ is negative when it lies in the gap. The value of $E_D$ is taken as the effective thermal ionization energy at the given doping.

\paragraph{Band electrons.} If $e^{\mu/kT}\ll1$, the occupation of a band state of energy $\varepsilon$ is $e^{(\mu-\varepsilon)/kT}$. With two spins and $\varepsilon=\hbar^2k^2/2m$, where $k$ inside the integral is the wave number,
\begin{align}
n&=2e^{\mu/kT}\int\frac{d^3k}{(2\pi)^3}\,
\exp\left(-\frac{\hbar^2k^2}{2mkT}\right)\nonumber\\
&=\frac{2e^{\mu/kT}}{(2\pi)^3}
\left(\frac{2\pi m kT}{\hbar^2}\right)^{3/2}
=N_c e^{\mu/kT},
\end{align}
where $kT$ denotes the thermal energy and
\begin{equation}
N_c=2\left(\frac{m kT}{2\pi\hbar^2}\right)^{3/2}.
\end{equation}
The three Gaussian integrals each supply one factor $(2\pi m kT/\hbar^2)^{1/2}$.

\paragraph{Donors.} An empty donor is positively charged and has statistical weight 1. A donor with one electron is neutral. It has $g$ states of energy $-E_D$, so its weight is $g e^{(\mu+E_D)/kT}$. The ratio of neutral to ionized donors is therefore
\begin{equation}
\frac{N_0}{N_+}=g\,e^{(\mu+E_D)/kT}.
\label{eq:ratio}
\end{equation}
Double occupation has been left out. If a second electron costs a repulsion $U$, the doubly occupied state has weight $e^{(2\mu+2E_D-U)/kT}$. This is also its weight relative to the empty donor. Since neutrality sets the negative donors against the positive ones, the omission requires $U-2(E_D+\mu)\gg kT$. It is not enough that doubly occupied donors are rare compared with neutral ones. With the values of part 2, $2(E_D+\mu)\simeq0.2\ \mathrm{eV}$. A second electron that is bound at all has $U<E_D$, which leaves a margin of at most about $2kT$ at 300 K. For $U=0.25\ \mathrm{eV}$ only about one donor in a thousand holds two electrons, yet $n$ is about 6 percent lower. The closed form below therefore assumes that the donor does not bind a second electron.

Multiplying $n=N_ce^{\mu/kT}$ by $N_+/N_0$ from Eq.~\eqref{eq:ratio} removes the Fermi level:
\begin{equation}
\frac{nN_+}{N_0}=n_1,\qquad
n_1=\frac{N_c}{g}e^{-E_D/kT}.
\label{eq:mass}
\end{equation}
This is a law of mass action for the reaction in which a neutral donor separates into an ion and a band electron. The degeneracy stands in the denominator because a larger number of bound states favours the neutral donor.

\paragraph{Neutrality.} Holes are negligible here, as shown in part 6. Each band electron then leaves one ionized donor behind, so $N_+=n$ and $N_0=N_D-n$. Equation~\eqref{eq:mass} becomes
\begin{equation}
n^2+n_1n-n_1N_D=0.
\end{equation}
The product of the roots is negative, so one root is positive:
\begin{equation}
n=\frac{-n_1+\sqrt{n_1^2+4n_1N_D}}{2}.
\end{equation}
Multiplying numerator and denominator by $n_1+\sqrt{n_1^2+4n_1N_D}$ turns the numerator into $4n_1N_D$. Division by $2n_1$ then gives
\begin{equation}
n=\frac{2N_D}{1+\sqrt{1+4N_D/n_1}}.
\label{eq:n}
\end{equation}
This form avoids subtracting two nearly equal numbers when $n_1$ is large.

\paragraph{Limits.} For $n_1\gg N_D$ the square root is approximately $1+2N_D/n_1$, and
\begin{equation}
n\simeq N_D\left(1-\frac{N_D}{n_1}\right),
\end{equation}
so nearly all donors are ionized. For $n_1\ll N_D$,
\begin{equation}
n=\sqrt{n_1N_D}\sqrt{1+\frac{n_1}{4N_D}}-\frac{n_1}{2}
\simeq\sqrt{n_1N_D}-\frac{n_1}{2}.
\label{eq:root}
\end{equation}
The square root has a simple origin. Recombination needs an electron and an ion, and both densities equal $n$; the balance therefore fixes $n^2$. In this limit a tenfold increase of doping raises $n$ by a factor of about 3.2, with $E_D$ and $T$ fixed.

\paragraph{A derivation without a Fermi level.} Take a volume $V$ with $M=N_DV$ donors and $M$ electrons. Let $j$ electrons be in the band. There are $\binom{M}{j}$ choices of the ionized donors and $g^{M-j}$ states of the neutral ones. The $j$ indistinguishable band electrons contribute $(N_cV)^j/j!$. Relative to all electrons being bound, the energy is $jE_D$ plus the kinetic energy already contained in $N_c$. Hence
\begin{equation}
W(j)=\binom{M}{j}g^{M-j}\frac{(N_cV)^j}{j!}e^{-jE_D/kT}.
\end{equation}
The most probable $j$ is found where successive weights are equal:
\begin{equation}
1=\frac{W(j+1)}{W(j)}
=\frac{M-j}{j+1}\,\frac{N_cV}{g(j+1)}e^{-E_D/kT}.
\end{equation}
For $j\gg1$ this is $j^2/(M-j)=n_1V$. Dividing by $V$, with $n=j/V$, gives $n^2/(N_D-n)=n_1$, the same quadratic equation.

\subsection*{2. The density at 300 K}

The thermal energy is $kT=0.025852\ \mathrm{eV}$, and the band density is $N_c=4.1234\times10^{18}\ \mathrm{cm^{-3}}$. With $E_D/kT=9.6704$,
\begin{align}
n_1&=\frac{4.1234\times10^{18}}{2}\,(6.3123\times10^{-5})\ \mathrm{cm^{-3}}
\nonumber\\
&=1.3014\times10^{14}\ \mathrm{cm^{-3}}.
\end{align}
Equation~\eqref{eq:n} then gives
\begin{align}
n&=\frac{2\times10^{18}}
{1+\sqrt{1+4\times10^{18}/(1.3014\times10^{14})}}\ \mathrm{cm^{-3}}
\nonumber\\
&=1.134\times10^{16}\ \mathrm{cm^{-3}}
=1.134\times10^{22}\ \mathrm{m^{-3}}.
\end{align}
Thus $n\simeq1.1\times10^{16}\ \mathrm{cm^{-3}}$, and 1.1 percent of the donors are ionized. The leading square root in Eq.~\eqref{eq:root} gives $1.141\times10^{16}\ \mathrm{cm^{-3}}$; the term $-n_1/2$ brings it to $1.134\times10^{16}\ \mathrm{cm^{-3}}$.

The Fermi level is
\begin{equation}
\mu=kT\ln\frac{n}{N_c}=-0.152\ \mathrm{eV}.
\end{equation}
It lies about 0.1 eV above the donor level at $-0.25$ eV, which is why most donors are neutral. The Boltzmann factor $e^{-E_D/kT}$ alone does not give the ionized fraction. For $n\ll N_D$ the fraction is about $\sqrt{N_c/(gN_D)}\,e^{-E_D/2kT}$. Here the exponential is 0.0079, and the band states and degeneracy together supply only a factor of 1.44.

\paragraph{Fermi statistics.} Let $z=e^{\mu/kT}$ and $x=\varepsilon/kT$. For small $z$,
\begin{equation}
\frac{1}{z^{-1}e^x+1}=ze^{-x}-z^2e^{-2x}+\cdots.
\end{equation}
The second exponential corresponds to half the temperature. Since the band integral scales as $T^{3/2}$, it brings a factor $2^{-3/2}$:
\begin{equation}
\frac{n}{N_c}=z-\frac{z^2}{2^{3/2}}+\cdots,
\qquad
z\simeq\frac{n}{N_c}\left(1+\frac{n}{2^{3/2}N_c}\right).
\end{equation}
Using this $z$ in $N_0/N_+=gz e^{E_D/kT}$ gives
\begin{equation}
n^2\left(1+\frac{n}{2^{3/2}N_c}\right)=n_1(N_D-n).
\end{equation}
For $n\ll N_D$ the right side is nearly constant. A small fractional change $\delta$ of $n$ changes $n^2$ by $2\delta$, so
\begin{equation}
\delta\simeq-\frac{1}{2^{5/2}}\frac{n}{N_c}=-0.049\ \text{percent}.
\end{equation}
The nondegenerate approximation is therefore ample at 300 K.

Two independent calculations support the result. Averaging $j$ over the weights $W(j)$ for $M=200\,000$ donors gives $1.1342\times10^{16}\ \mathrm{cm^{-3}}$. Solving neutrality with the full Fermi-Dirac integral and all four occupation states of a donor, with $U=1\ \mathrm{eV}$, gives $1.1338\times10^{16}\ \mathrm{cm^{-3}}$. The latter lies 0.048 percent below the closed form, in agreement with the correction just derived.

\subsection*{3. Temperature dependence}

Define the local activation energy by $E_a=-d\ln n/d(1/kT)$. Taking the logarithm of $n^2/(N_D-n)=n_1$ and differentiating gives
\begin{equation}
\left(2+\frac{n}{N_D-n}\right)d\ln n
=\frac{2N_D-n}{N_D-n}\,d\ln n=d\ln n_1.
\end{equation}
With $\beta=1/kT$, $n_1\propto\beta^{-3/2}e^{-\beta E_D}$, and hence $-d\ln n_1/d\beta=E_D+\tfrac32kT$. Therefore
\begin{equation}
E_a=\left(E_D+\frac32kT\right)\frac{N_D-n}{2N_D-n}.
\end{equation}
At 300 K this is 0.144 eV. When few donors are ionized, $E_a\simeq E_D/2+\tfrac34kT$; an Arrhenius slope of this model is then close to half the ionization energy, with a thermal addition from $N_c$. As $n$ approaches $N_D$, the slope tends to zero because the supply of neutral donors runs out.

With $E_D$, $m$ and $N_D$ held fixed, Eq.~\eqref{eq:n} gives $1.09\times10^{17}\ \mathrm{cm^{-3}}$ at 500 K and $2.88\times10^{17}\ \mathrm{cm^{-3}}$ at 700 K. The ionized fractions are 11 and 29 percent. Even at 700 K the donors are far from fully ionized.

\subsection*{4. Acceptors}

Let there be $N_A<N_D$ acceptors, all filled and negatively charged. Neutrality is now $N_+=n+N_A$, so $N_0=N_D-N_A-n$. Equation~\eqref{eq:mass} gives
\begin{equation}
n(n+N_A)=n_1(N_D-N_A-n).
\end{equation}
Collecting powers of $n$ yields $n^2+(N_A+n_1)n-n_1(N_D-N_A)=0$. With $b=N_A+n_1$, the positive root is
\begin{equation}
n=\frac{2n_1(N_D-N_A)}
{b+\sqrt{b^2+4n_1(N_D-N_A)}}.
\end{equation}
At 300 K, with the donor density fixed, the results are:
\begin{center}
\begin{tabular}{ccc}
$N_A$ ($\mathrm{cm^{-3}}$) & $n$ ($\mathrm{cm^{-3}}$) & ratio to $N_A=0$\\
$10^{15}$ & $1.09\times10^{16}$ & 0.96\\
$10^{16}$ & $7.4\times10^{15}$ & 0.65\\
$10^{17}$ & $1.16\times10^{15}$ & 0.10
\end{tabular}
\end{center}
The relevant comparison is between $N_A$ and the uncompensated electron density, not between $N_A$ and $N_D$. Here, at 300 K, acceptors amounting to one percent of the donors already remove about a third of the electrons. At a higher temperature, where the uncompensated density is larger, the same share removes a smaller fraction. Once $N_A\gg n$ and $n\ll N_D-N_A$, the mass-action law reduces to
\begin{equation}
n\simeq n_1\frac{N_D-N_A}{N_A}.
\end{equation}
The positive charge is then fixed mainly by the acceptors. The density is proportional to $n_1$ instead of its square root, and its activation energy becomes $E_D+\tfrac32kT$ rather than about half that value.

\subsection*{5. A donor that prefers two electrons}

Suppose lattice relaxation favours a negatively charged donor with two electrons and energy $-2E_D$. Give this state and the empty donor one configuration each. In the case considered here a single electron has no binding energy, so the neutral state is rare and may be neglected. With
\begin{equation}
y=e^{(\mu+E_D)/kT}=\frac{n}{n_p},\qquad
n_p=N_ce^{-E_D/kT},
\end{equation}
the empty and doubly occupied states have weights 1 and $y^2$. Their densities $N_+$ and $N_-$ add up to $N_D$. Neutrality, $n=N_+-N_-$, is
\begin{equation}
n=N_D\frac{1-y^2}{1+y^2}.
\end{equation}
Since $n\ll N_D$, the two charged populations must nearly cancel. This requires $y\simeq1$, so
\begin{equation}
\mu\simeq-E_D,\qquad n\simeq n_p=2.60\times10^{14}\ \mathrm{cm^{-3}}.
\end{equation}
A numerical solution that retains the neutral state gives the same density to the digits shown. It is 44 times below the simple-donor result. The comparison keeps the binding energy per electron at 0.25 eV. Additional configurations of the relaxed state would change the prefactor and are not included. Coulomb interactions are also left out, although about half the donors are now positive and half negative. The screening length defined in part 6 would be under 4 nm, shorter than the donor spacing, so that estimate no longer applies. Its nominal size, about 20 meV per charge, suggests that the density and the factor 44 could change by a factor of order two.

\subsection*{6. Screening and other simplifications}

\paragraph{Screening.} Mobile electrons, and electrons redistributed among donors, screen an ion. The response of the band density is $kT\,dn/d\mu=n$. From Eq.~\eqref{eq:ratio}, $N_0=N_D/[1+g^{-1}e^{-(\mu+E_D)/kT}]$, and differentiation gives $kT\,dN_0/d\mu=N_0N_+/N_D$. The effective screening density is thus
\begin{equation}
n_s=n+\frac{N_0N_+}{N_D}=2.26\times10^{16}\ \mathrm{cm^{-3}}.
\end{equation}
The linearized Poisson equation then has the screening length
\begin{equation}
\lambda=\sqrt{\frac{\epsilon kT}{e^2n_s}}=24\ \mathrm{nm},
\end{equation}
for a rough relative permittivity of 9. The potential of an ion is $e\,e^{-r/\lambda}/(4\pi\epsilon r)$. Subtracting the bare Coulomb potential and taking $r\to0$ leaves $-e/(4\pi\epsilon\lambda)$ from the screening cloud. Charging an ion gradually gives half the product of charge and cloud potential, $-e^2/(8\pi\epsilon\lambda)$. Screening lowers the energy of the free electron by the same amount. Ionization creates both charges, so its energy falls by
\begin{equation}
\Delta E=\frac{e^2}{4\pi\epsilon\lambda}=6.7\ \mathrm{meV}.
\end{equation}
If 0.25 eV were the value for an isolated donor, this would raise $n$ by about 14 percent, or about 15 percent when $\lambda$ is recomputed with the raised density. It must not be added when 0.25 eV already includes the effect. The estimate is rough in any case: a sphere of radius $\lambda$ holds 0.65 band electrons on average, whereas a continuous screening cloud presumes many.

\paragraph{Smaller effects.} Rough electron masses of $0.30\,m_e$ across the crystal axis and $0.32\,m_e$ along it give a density-of-states mass $(m_\perp^2m_\parallel)^{1/3}$. This raises $n$ by 1.6 percent relative to an isotropic $0.30\,m_e$. For an isolated donor, a hydrogen-like estimate puts the first excited level 12.6 meV below the band. Its eight states would lower $n$ by 0.02 percent. These orbitals are several nanometres in radius and overlap at a typical donor spacing of 10 nm, so the figure indicates only that the effect is small.

For holes, the equilibrium product is $np=N_cN_ve^{-E_g/kT}$, where $N_v$ is the valence-band counterpart of $N_c$. A rough gap of 6 eV and hole mass of $3\,m_e$ give $p\sim10^{-78}\ \mathrm{cm^{-3}}$, which justifies their omission from neutrality.

Donor overlap is also weak. The bound state decays over $\hbar/\sqrt{2mE_D}=0.71\ \mathrm{nm}$, and this length times $N_D^{1/3}$ is 0.07. The usual rough threshold for metallic behaviour, 0.25, is stated for an effective Bohr radius. Even the hydrogen-like radius for this mass and permittivity, 1.6 nm, gives only 0.16, so the donors remain on the insulating side by this estimate.

\paragraph{The real material.} The chosen numbers are illustrative inputs for n-type AlN; none is meant as a measured property of a particular dopant or layer. The ionization energy needs care: with all else fixed, 0.20 eV gives $3.0\times10^{16}\ \mathrm{cm^{-3}}$ and 0.30 eV gives $4.3\times10^{15}\ \mathrm{cm^{-3}}$. Real layers can contain compensating impurities and native defects, which break the assumption $N_A=0$. For $N_A=10^{17}\ \mathrm{cm^{-3}}$ that alone lowers the density tenfold at fixed $E_D$. Screening is stronger in the compensated layer: the same rough estimate gives $\lambda\simeq12\ \mathrm{nm}$ and $\Delta E\simeq13.5\ \mathrm{meV}$. Since $n\propto n_1$ there, this raises $n$ by about two thirds and brings the reduction nearer sevenfold. The value $1.1\times10^{16}\ \mathrm{cm^{-3}}$ is therefore the answer for simple, uncompensated donors, and it should not be used as a prediction for a layer whose compensation and donor type are unknown.

The result applies only to neutral material, not to the depletion region of a device. Where the band bending there well exceeds $E_D+\mu\simeq0.1\ \mathrm{eV}$, the Fermi level falls below the donor level, Eq.~\eqref{eq:ratio} gives $N_0/N_+\to0$, and the equilibrium space charge approaches $eN_D$ rather than $en$. It reaches half of $eN_D$ at a bending of about 0.12 eV and 96 percent at 0.2 eV. The partly ionized tail on the neutral side is wide. For a 1 V barrier at 300 K and permittivity 9, the bending exceeds $kT$ over about 57 nm, and about half of that width carries less than half of $eN_D$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
temperature = 300 K; thermal energy = 0.025852 eV
donor density = 1.000e+18 cm^-3
ionization energy = 0.250 eV; degeneracy = 2
electron mass = 0.30 m_e
Ed/kT = 9.6704; exp(-Ed/kT) = 6.3123e-05
band density Nc = 4.1234e+18 cm^-3
mass-action density n1 = 1.3014e+14 cm^-3
square-root estimate = 1.1408e+16 cm^-3
estimate with next term = 1.1343e+16 cm^-3
closed-form electron density = 1.1343e+16 cm^-3 = 1.1343e+22 m^-3
canonical-count density = 1.1342e+16 cm^-3
Fermi-Dirac density = 1.1338e+16 cm^-3
ionized donor fraction = 1.134 percent
Fermi level from band edge = -0.1524 eV
Fermi correction: numerical = -0.0483 percent
Fermi correction: estimate = -0.0486 percent
activation energy: formula = 0.1436 eV
activation energy: numerical = 0.1435 eV
at 500 K: n = 1.093e+17 cm^-3, ionized = 10.93 percent
at 700 K: n = 2.880e+17 cm^-3, ionized = 28.80 percent
with Ed = 0.20 eV: n = 2.956e+16 cm^-3
with Ed = 0.30 eV: n = 4.328e+15 cm^-3
with Na = 1e+15 cm^-3: n = 1.085e+16 cm^-3, ratio to uncompensated = 0.957
with Na = 1e+16 cm^-3: n = 7.364e+15 cm^-3, ratio to uncompensated = 0.649
with Na = 1e+17 cm^-3: n = 1.156e+15 cm^-3, ratio to uncompensated = 0.102
two-electron capture: n = 2.602e+14 cm^-3
two-electron capture: reduction factor = 43.6
two-electron capture: Fermi level = -0.2500 eV
relative permittivity = 9.0
screening density = 2.256e+16 cm^-3
screening length = 23.9 nm
electrons in screening sphere = 0.65
rough ionization lowering = 6.7 meV
density change from lowering = 13.7 percent
masses across, along axis = 0.30, 0.32 m_e
density change from anisotropy = 1.62 percent
first excited donor binding = 12.6 meV
change from excited states = -0.0204 percent
gap = 6.0 eV; hole mass = 3.0 m_e
log10(hole density / cm^-3) = -78.1
bound-state decay length = 0.713 nm
decay length times cube root of Nd = 0.0713
\end{verbatim}
